# Why relaxed boron in cubic silicon carbide can scatter phonons so strongly: test program

```python
"""Resonant phonon scattering by a hole-carrying substitutional atom (B on C in cubic SiC).

Result under test: a hole in a t2 level, coupled to T2 and E distortions, relaxes
trigonally and leaves two soft force-constant channels with static denominator
    r = 1 - v g(0) = (2/3)(1 - eta),   eta = E_E/E_T,
whatever the overall coupling strength, provided the hole-level gap 3 E_T stays far
above the phonon quanta, so that the hole follows the atoms.
Under that condition, for eta of about 0.7 or more (but below 1)
the T-matrix then has a resonance in the acoustic band, and scattering far exceeds
that of the mass change alone. At eta = 0 there is no such low resonance, and the
conductivity stays close to its mass-only value as long as each defect stays in one
well; hopping between the wells would lower it further.
Symbols: chi = static compliance of a local coordinate, g = host Green function,
v = force-constant change, E_T and E_E = trigonal and tetragonal relaxation energies.
Internal units: angstrom, ps, atomic mass unit; angular frequency in rad/ps.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import wofz

# ---------- inputs (round model parameters, rough regime of cubic SiC) ----------
a_nm, alpha_Nm, beta_Nm = 0.436, 80.0, 25.0
mass_C, mass_Si, mass_B = 12.011, 28.085, 10.81
E_T_eV, eta_main = 0.5, 0.7
density_cm3, temperature, kappa_clean = 1e20, 300.0, 400.0
acceptor_eV = 0.3                       # shallow level usually assigned to B on Si;
# B on C is usually assigned a deeper level, so the ionised fraction is overstated

amu = const.atomic_mass
spring = 1e-24 / amu                    # N/m -> amu/ps^2
eV = const.e / (amu * 1e4)              # eV -> amu angstrom^2/ps^2
a_ang = 10 * a_nm
alpha, beta = alpha_Nm * spring, beta_Nm * spring
dM = mass_B - mass_C
THz = 2 * np.pi                         # THz -> rad/ps
cell_volume = (a_nm * 1e-9) ** 3 / 4
fraction = density_cm3 * 1e6 * cell_volume
hbar_meV = const.hbar * 1e12 / const.e * 1e3      # meV per rad/ps
kT_meV = const.k * temperature / const.e * 1e3

# ---------- host lattice: energy as a sum of squares; positions in units a/4 ----------
sig = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
nn = sig / np.sqrt(3)
prim = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
shift = np.array([1, 1, 1])
origin = np.zeros(3, int)
terms = []                              # (constant, [(sublattice, position, vector)])
for i in range(4):
    terms.append((3 * alpha, [(1, sig[i], nn[i]), (0, origin, -nn[i])]))
    for j in range(i):
        terms.append((0.75 * beta, [(1, sig[j], nn[i]), (1, sig[i], nn[j]),
                                    (0, origin, -nn[i] - nn[j])]))
        terms.append((0.75 * beta, [(0, shift - sig[j], -nn[i]),
                                    (0, shift - sig[i], -nn[j]),
                                    (1, shift, nn[i] + nn[j])]))
coef = np.array([t[0] for t in terms])
root_mass = np.sqrt(np.repeat([mass_C, mass_Si], 3))


def dynamical(k):
    b = np.zeros((len(k), len(terms), 6), complex)
    for t, (_, parts) in enumerate(terms):
        for s, pos, vec in parts:
            b[:, t, 3 * s:3 * s + 3] += np.exp(1j * k @ pos)[:, None] * vec
    b /= root_mass
    return (b.conj() * coef[:, None]).transpose(0, 2, 1) @ b


def mesh(n, offset):
    x = (np.arange(n) + offset) / n
    frac = np.stack(np.meshgrid(x, x, x, indexing="ij"), -1).reshape(-1, 3)
    return frac @ (2 * np.pi * np.linalg.inv(prim).T)


# local coordinates of the defect and its four Si neighbours: three T2, two E
qvec = np.zeros((5, 5, 3))              # coordinate, atom (0 = defect), component
for c in range(3):
    qvec[c, 1:] = 0.5 * sig[:, c, None] * nn
    qvec[c, 0] = -qvec[c, 1:].sum(0)
qvec[3, 1:] = nn * np.array([-1, -1, 2]) / np.sqrt(8)
qvec[4, 1:] = nn * np.array([1, -1, 0]) * np.sqrt(3 / 8)


def amplitudes(k, vectors):
    """Defect-site displacement (3 rows) and local coordinates (5 rows) of each mode."""
    u = vectors / root_mass[None, :, None]
    y = np.zeros((8, len(k), 6), complex)
    y[:3] = u[:, :3].transpose(1, 0, 2)
    for q in range(5):
        y[3 + q] = np.einsum("c,kcb->kb", qvec[q, 0], u[:, :3])
        for i in range(4):
            y[3 + q] += (np.exp(1j * k @ sig[i])[:, None]
                         * np.einsum("c,kcb->kb", qvec[q, i + 1], u[:, 3:]))
    return y.reshape(8, -1)


# host checks against closed formulas
mu = mass_C * mass_Si / (mass_C + mass_Si)
w_opt = np.sqrt(np.linalg.eigvalsh(dynamical(np.zeros((1, 3))))[0, -1])
assert abs(w_opt ** 2 * mu / (4 * (alpha + beta)) - 1) < 1e-9
k_small = 1e-2
v_LA = np.sqrt(np.linalg.eigvalsh(dynamical(np.array([[k_small, 0, 0]])))[0, 2])
v_LA *= a_ang / 4 / k_small * 100       # m/s
rho = (mass_C + mass_Si) * amu / cell_volume
C11 = (alpha_Nm + 3 * beta_Nm) / (a_nm * 1e-9)
assert abs(rho * v_LA ** 2 / C11 - 1) < 1e-3

# ---------- modes of the infinite host ----------
n_mesh = 28
kpts = mesh(n_mesh, 0.5)
nk = len(kpts)
val, vec = np.linalg.eigh(dynamical(kpts))
w = np.sqrt(val).ravel()
Y = amplitudes(kpts, vec)
dk = np.array([1e-3, 0, 0])
w_plus = np.sqrt(np.linalg.eigvalsh(dynamical(kpts + dk)))
w_minus = np.sqrt(np.linalg.eigvalsh(dynamical(kpts - dk)))
vx = ((w_plus - w_minus) / 2e-3).ravel() * a_ang / 4 * 100      # m/s
chi = (np.abs(Y[3:]) ** 2 / w ** 2).sum(1) / nk
assert np.ptp(chi[:3]) / chi[0] < 1e-6 and np.ptp(chi[3:]) / chi[3] < 1e-6
chi_T, chi_E = chi[0], chi[3]

# ---------- relaxation of the hole: numerical energy surface ----------
ops = np.zeros((5, 3, 3))
for c in range(3):
    i, j = (c + 1) % 3, (c + 2) % 3
    ops[c, i, j] = ops[c, j, i] = 1
ops[3] = np.diag([-0.5, -0.5, 1])
ops[4] = np.diag([1, -1, 0]) * np.sqrt(3) / 2


def couplings(e_t, eta):
    return np.array([np.sqrt(1.5 * e_t / chi_T)] * 3
                    + [np.sqrt(2 * eta * e_t / chi_E)] * 2)


def relax(e_t, eta):
    """Relaxed hole direction, energy and Hessian eigenvalues, compliance-scaled."""
    scale = couplings(e_t, eta) * np.sqrt([chi_T] * 3 + [chi_E] * 2)
    p = np.array([0.9, 0.5, 0.7])
    p /= np.linalg.norm(p)
    for _ in range(600):
        q = scale * np.einsum("i,qij,j->q", p, ops, p)
        p = np.linalg.eigh(np.tensordot(scale * q, ops, 1))[1][:, -1]

    def energy(x):
        return 0.5 * x @ x - np.linalg.eigvalsh(np.tensordot(scale * x, ops, 1))[-1]

    h = 1e-3 * np.linalg.norm(q)
    step = h * np.eye(5)
    hess = np.array([[(energy(q + s + t) - energy(q + s - t) - energy(q - s + t)
                       + energy(q - s - t)) / (4 * h * h) for t in step] for s in step])
    return np.abs(p), energy(q), np.linalg.eigvalsh(hess)


E_T = E_T_eV * eV
for strength in (0.01 * E_T, E_T):      # the softening must not depend on strength
    for eta in (0.0, 0.3, eta_main):
        p, e_min, stiff = relax(strength, eta)
        assert np.allclose(p, 1 / np.sqrt(3), atol=1e-4)
        assert abs(e_min / strength + 1) < 1e-6
        assert np.allclose(stiff[:2], 2 / 3 * (1 - eta), atol=1e-4)
        assert np.allclose(stiff[2:], 1, atol=1e-4)
r_numeric = relax(E_T, eta_main)[2][0]
assert relax(E_T, 1.3)[0].max() > 0.999           # beyond eta = 1: tetragonal

F = couplings(E_T, eta_main)


def relaxed_energy(p):
    return -0.5 * np.sum(chi * F ** 2 * np.einsum("i,qij,j->q", p, ops, p) ** 2)


tilt = np.linspace(-1, 1, 401) * np.arcsin(1 / np.sqrt(3))
path = [relaxed_energy(np.array([np.cos(t) / np.sqrt(2), np.cos(t) / np.sqrt(2),
                                 np.sin(t)])) for t in tilt]
barrier = max(path) - path[0]
assert abs(barrier / (0.25 * E_T * (1 - eta_main)) - 1) < 1e-4
side = np.array([np.cos(np.pi / 4 + 0.1), np.sin(np.pi / 4 + 0.1), 0])
assert relaxed_energy(side) > max(path)           # a true saddle between two wells


# ---------- soft channels of the trigonal well ----------
def channels(eta):
    top = np.ones(3) / np.sqrt(3)
    others = np.array([[1, -1, 0], [1, 1, -2]]) / np.sqrt([[2], [6]])
    ratio = np.sqrt(4 * eta * chi_T / (3 * chi_E))
    return np.einsum("mi,qij,j->mq", others, ops, top) * np.array([1, 1, 1, ratio, ratio])


v_soft = -1 / chi_T


def projector(eta):
    m = np.zeros((5, 8))
    m[:3, :3] = np.eye(3)
    m[3:, 3:] = channels(eta)
    return m


# ---------- defective supercell, diagonalised in real space ----------
L = 4
inv_prim = np.linalg.inv(prim)


def atom(s, pos):
    n = np.rint((pos - s * shift) @ inv_prim).astype(int) % L
    return ((n[0] * L + n[1]) * L + n[2]) * 2 + s


size = 6 * L ** 3
phi = np.zeros((size, size))
for cell in np.ndindex(L, L, L):
    R = np.array(cell) @ prim
    for constant, parts in terms:
        idx = np.concatenate([3 * atom(s, pos + R) + np.arange(3) for s, pos, _ in parts])
        b = np.concatenate([x for _, _, x in parts])
        phi[np.ix_(idx, idx)] += constant * np.outer(b, b)
cluster = [atom(0, origin)] + [atom(1, s) for s in sig]
cluster_idx = np.concatenate([3 * c + np.arange(3) for c in cluster])
masses = np.tile(np.repeat([mass_C, mass_Si], 3), L ** 3)
masses[cluster_idx[:3]] = mass_B


def supercell_levels(eta):
    c = channels(eta) @ qvec.reshape(5, 15)
    changed = phi.copy()
    changed[np.ix_(cluster_idx, cluster_idx)] += v_soft * c.T @ c
    return eigh(changed, np.diag(masses), eigvals_only=True)


levels = supercell_levels(eta_main)
assert levels[0] > -1e-3 and supercell_levels(1.3)[0] < -1
k_sc = mesh(L, 0.0)
val_sc, vec_sc = np.linalg.eigh(dynamical(k_sc))
host = val_sc.ravel()
y_sc = projector(eta_main) @ amplitudes(k_sc, vec_sc)
gap_to_host = np.abs(levels[:, None] - host[None, :]).min(1)
gap_to_host[levels < 1] = 0
worst_det = 0.0
for lam in levels[np.argsort(gap_to_host)[-6:]]:
    G = ((y_sc / (lam - host)) @ y_sc.conj().T).real / len(k_sc)
    strength = np.array([-lam * dM] * 3 + [v_soft] * 2)
    singular = np.linalg.svd(np.eye(5) - strength[:, None] * G, compute_uv=False)[-1]
    worst_det = max(worst_det, singular)
assert worst_det < 1e-6

# ---------- meaning of the rate: explicit scattering in a chain ----------
for q in (0.4, 1.1, 2.3):
    eps = 0.8
    w2 = 2 - 2 * np.cos(q)
    ph = np.exp(1j * q)
    refl, trans = np.linalg.solve(
        np.array([[1, -1], [ph, (1 + eps) * w2 - 2 + ph]]), np.array([-1, -1 / ph]))
    t1 = -w2 * eps / (1 + w2 * eps * (-1j / (2 * np.sin(q))))
    lost = np.sin(q) / np.sqrt(w2) * (abs(refl) ** 2 + abs(trans - 1) ** 2)
    assert abs(-t1.imag / np.sqrt(w2) / lost - 1) < 1e-9

# ---------- spectral matrices and scattering rates ----------
bin_width = 0.05 * THz
n_bins = int(w.max() / bin_width) + 2
bins = (w / bin_width).astype(int)
centre = (np.arange(n_bins) + 0.5) * bin_width
spec = np.zeros((n_bins, 8, 8))
for i in range(8):
    for j in range(i + 1):
        spec[:, i, j] = spec[:, j, i] = np.bincount(
            bins, (Y[i] * Y[j].conj()).real, n_bins) / nk
count = np.bincount(bins, minlength=n_bins) / nk
grid = np.arange(3.0, 29.0, 0.05) * THz


def tables(sigma):
    d = grid[:, None] - centre
    pole = -1j * np.sqrt(np.pi / 2) / sigma * wofz(d / (np.sqrt(2) * sigma))
    kernel = (pole - 1 / (grid[:, None] + centre)) / (2 * centre)
    gauss = np.exp(-0.5 * (d / sigma) ** 2)
    return (np.tensordot(kernel, spec, 1), np.tensordot(gauss, spec, 1),
            np.maximum(gauss @ count, 1e-30))


def rate(table, eta=None, sign=1.0, born=False, damping=None):
    """Mode-averaged scattering rate in 1/ps; eta=None means mass change only."""
    P = np.eye(8)[:3] if eta is None else projector(eta)
    G, S = P @ table[0] @ P.T, P @ table[1] @ P.T
    lam = np.zeros((len(grid), len(P)))
    lam[:, :3] = (-grid ** 2 * dM)[:, None]
    lam[:, 3:] = sign * v_soft
    if born:
        T = lam[:, :, None] * G * lam[:, None, :]
    else:
        inverse = (1 / lam).astype(complex)
        if damping is not None:
            inverse[:, 3:] += 1j * damping[:, None]
        T = np.linalg.inv(inverse[:, :, None] * np.eye(len(P)) - G)
    return -fraction / grid * np.einsum("wij,wji->w", T, S).imag / table[2]


def resonance(table, eta):
    P = projector(eta)
    D = 1 - v_soft * (P @ table[0] @ P.T)[:, 3, 3].real
    below = np.flatnonzero(D < 0)
    if len(below) == 0:
        return None
    i = max(below[0], 1)
    return grid[i - 1] + (grid[i] - grid[i - 1]) * D[i - 1] / (D[i - 1] - D[i])


table = tables(0.25 * THz)
R_mass = rate(table)
R_jt = rate(table, eta_main)
R_flip = rate(table, eta_main, sign=-1.0)
R_born = rate(table, eta_main, born=True)
w_res = resonance(table, eta_main)
assert w_res is not None and w_res < 15 * THz


def at(curve, freq):
    return np.interp(freq, grid, curve)


assert at(R_jt, w_res) > 20 * at(R_mass, w_res)
assert at(R_jt, w_res) > 10 * at(R_flip, w_res)
assert R_jt[0] > 5 * R_born[0]

# mass scattering from an explicit sum over final states
w0, half = 7 * THz, 0.4 * THz
chosen = np.flatnonzero(np.abs(w - w0) < half)
final, initial = Y[:3, chosen], Y[:3, chosen[::5]]
overlap = np.abs(final.conj().T @ initial) ** 2
golden = (np.pi * fraction / w0 * (w0 ** 2 * dM) ** 2
          * overlap.sum(0).mean() / nk / (2 * w0 * 2 * half))
window = np.abs(grid - w0) < half
assert abs(golden / R_mass[window].mean() - 1) < 0.2   # finite mesh and window width

# ---------- thermal conductivity ----------
x = const.hbar * w * 1e12 / (const.k * temperature)
heat = const.k * x ** 2 * np.exp(x) / np.expm1(x) ** 2 * vx ** 2 / (cell_volume * nk)
intrinsic = np.sum(heat / w ** 2) * 1e-12 / kappa_clean       # rate = intrinsic * w^2


def kappa(curve):
    extra = np.interp(w, grid, curve)
    low = w < grid[0]
    extra[low] = curve[0] * (w[low] / grid[0]) ** 4           # long-wave law
    return np.sum(heat / (intrinsic * w ** 2 + extra)) * 1e-12


k_mass, k_jt, k_flip = kappa(R_mass), kappa(R_jt), kappa(R_flip)
assert kappa_clean - k_jt > 3 * (kappa_clean - k_mass)
k_smooth = kappa(rate(tables(0.4 * THz), eta_main))
assert abs(k_smooth / k_jt - 1) < 0.05
optical = (heat / w ** 2).reshape(-1, 6)[:, 3:].sum() / np.sum(heat / w ** 2)

# ---------- size of some neglected effects ----------
# Hopping enters here only as damping of the soft channels. Relaxation absorption by
# hopping among the strain-coupled wells is left out. A Debye estimate puts its cost
# near 80 W/(m K) at eta = 0.7, which makes it the largest neglected effect.
barrier_meV = barrier / eV * 1e3
hop = 3 * w_res / (2 * np.pi) * np.exp(-barrier_meV / kT_meV)  # 1/ps, three exits
k_hop = kappa(rate(table, eta_main,
                   damping=grid * hop * r_numeric / (w_res ** 2 * abs(v_soft))))
stretch = np.sqrt(3) / 2 * np.sqrt(2 * E_T * chi_T)            # angstrom
N_v = 2 * (const.m_e * const.k * temperature / (2 * np.pi * const.hbar ** 2)) ** 1.5
K_ion = N_v / 4 * np.exp(-acceptor_eV * 1e3 / kT_meV) * 1e-6
holes = (-K_ion + np.sqrt(K_ion ** 2 + 4 * K_ion * density_cm3)) / 2

# ---------- printed numbers ----------
print(f"lattice constant                         {a_nm:.3f} nm")
print(f"Keating stretch, bend constants          {alpha_Nm:.0f}, {beta_Nm:.0f} N/m")
print(f"masses C, Si, B                          {mass_C}, {mass_Si}, {mass_B} u")
print(f"relative mass change B on C              {100 * dM / mass_C:.1f} %")
print(f"boron density                            {density_cm3:.1e} cm^-3")
print(f"boron per primitive cell                 {fraction:.3e}")
print(f"temperature                              {temperature:.0f} K")
print(f"host zone-centre optical frequency       {w_opt / THz:.2f} THz")
print(f"host [100] longitudinal sound speed      {v_LA:.0f} m/s")
print(f"host C11                                 {C11 / 1e9:.0f} GPa")
print(f"static stiffness 1/chi_T                 {1 / chi_T / spring:.1f} N/m")
print(f"static stiffness 1/chi_E                 {1 / chi_E / spring:.1f} N/m")
print(f"trigonal relaxation energy E_T           {E_T_eV:.2f} eV")
print(f"energy ratio eta                         {eta_main:.2f}")
print(f"softening r, numerical Hessian           {r_numeric:.4f}")
print(f"softening r, formula                     {2 / 3 * (1 - eta_main):.4f}")
print(f"supercell T-matrix residual              {worst_det:.1e}")
print(f"resonance frequency                      {w_res / THz:.2f} THz")
print(f"resonance quantum                        {hbar_meV * w_res:.1f} meV")
print("rates at the resonance frequency:")
print(f"  mass change only                       {at(R_mass, w_res):.3e} 1/ps")
print(f"  mass and soft force constants          {at(R_jt, w_res):.3e} 1/ps")
print(f"  force-constant sign reversed           {at(R_flip, w_res):.3e} 1/ps")
print(f"  lowest order (Born), soft constants    {at(R_born, w_res):.3e} 1/ps")
print(f"  intrinsic                              {intrinsic * w_res ** 2:.3e} 1/ps")
print(f"  ratio soft / mass only                 {at(R_jt, w_res) / at(R_mass, w_res):.0f}")
print(f"ratio soft / mass only at 3 THz          {R_jt[0] / R_mass[0]:.0f}")
print(f"ratio soft / Born at 3 THz               {R_jt[0] / R_born[0]:.1f}")
print(f"mass rate at 7 THz, T-matrix             {R_mass[window].mean():.3e} 1/ps")
print(f"mass rate at 7 THz, final-state sum      {golden:.3e} 1/ps")
print(f"conductivity, clean (set)                {kappa_clean:.1f} W/(m K)")
print(f"conductivity, mass change only           {k_mass:.1f} W/(m K)")
print(f"conductivity, soft force constants       {k_jt:.1f} W/(m K)")
print(f"conductivity, sign reversed              {k_flip:.1f} W/(m K)")
print(f"conductivity, wider spectral smoothing   {k_smooth:.1f} W/(m K)")
for eta in (0.0, 0.4, 0.7, 0.85):
    res = resonance(table, eta)
    label = "none" if res is None else f"{res / THz:.2f} THz"
    print(f"eta {eta:.2f}: r {2 / 3 * (1 - eta):.3f}, zero of Re(1-vg) {label}, "
          f"conductivity {kappa(rate(table, eta)):.1f} W/(m K)")
print("neglected effects (relaxation absorption by hopping not included):")
print(f"  barrier between wells                  {barrier_meV:.1f} meV")
print(f"  zero-point energy of two soft modes    {hbar_meV * w_res:.1f} meV")
print(f"  thermal energy kT                      {kT_meV:.1f} meV")
print(f"  estimated hopping rate                 {hop:.2f} 1/ps")
print(f"  conductivity, hopping as damping only  {k_hop:.1f} W/(m K)")
print(f"  hole-level gap (adiabaticity)          {3 * E_T_eV:.2f} eV")
print(f"  stretch of the long B-Si bond          {stretch / 10:.4f} nm")
print(f"  stretch relative to bond length        {100 * stretch / (a_ang * np.sqrt(3) / 4):.1f} %")
print(f"  acceptor energy, shallow B-on-Si value {acceptor_eV:.2f} eV")
print(f"  ionised fraction at that energy        {100 * holes / density_cm3:.3f} %")
print(f"  optical share of clean conductivity    {100 * optical:.1f} %")
print("all good")
```

Running it gives:

```
lattice constant                         0.436 nm
Keating stretch, bend constants          80, 25 N/m
masses C, Si, B                          12.011, 28.085, 10.81 u
relative mass change B on C              -10.0 %
boron density                            1.0e+20 cm^-3
boron per primitive cell                 2.072e-03
temperature                              300 K
host zone-centre optical frequency       27.60 THz
host [100] longitudinal sound speed      10518 m/s
host C11                                 356 GPa
static stiffness 1/chi_T                 275.1 N/m
static stiffness 1/chi_E                 257.3 N/m
trigonal relaxation energy E_T           0.50 eV
energy ratio eta                         0.70
softening r, numerical Hessian           0.2000
softening r, formula                     0.2000
supercell T-matrix residual              3.7e-14
resonance frequency                      5.11 THz
resonance quantum                        21.1 meV
rates at the resonance frequency:
  mass change only                       7.878e-06 1/ps
  mass and soft force constants          2.986e-01 1/ps
  force-constant sign reversed           9.939e-04 1/ps
  lowest order (Born), soft constants    3.961e-03 1/ps
  intrinsic                              1.658e-02 1/ps
  ratio soft / mass only                 37908
ratio soft / mass only at 3 THz          30471
ratio soft / Born at 3 THz               59.1
mass rate at 7 THz, T-matrix             3.002e-05 1/ps
mass rate at 7 THz, final-state sum      3.050e-05 1/ps
conductivity, clean (set)                400.0 W/(m K)
conductivity, mass change only           399.7 W/(m K)
conductivity, soft force constants       150.5 W/(m K)
conductivity, sign reversed              368.7 W/(m K)
conductivity, wider spectral smoothing   148.2 W/(m K)
eta 0.00: r 0.667, zero of Re(1-vg) 21.35 THz, conductivity 398.4 W/(m K)
eta 0.40: r 0.400, zero of Re(1-vg) 21.59 THz, conductivity 263.2 W/(m K)
eta 0.70: r 0.200, zero of Re(1-vg) 5.11 THz, conductivity 150.5 W/(m K)
eta 0.85: r 0.100, zero of Re(1-vg) 3.25 THz, conductivity 112.4 W/(m K)
neglected effects (relaxation absorption by hopping not included):
  barrier between wells                  37.5 meV
  zero-point energy of two soft modes    21.1 meV
  thermal energy kT                      25.9 meV
  estimated hopping rate                 3.60 1/ps
  conductivity, hopping as damping only  144.0 W/(m K)
  hole-level gap (adiabaticity)          1.50 eV
  stretch of the long B-Si bond          0.0209 nm
  stretch relative to bond length        11.1 %
  acceptor energy, shallow B-on-Si value 0.30 eV
  ionised fraction at that energy        0.076 %
  optical share of clean conductivity    0.3 %
all good
```
